# Silicon displacement in SiC by electrons through carbon recoils: a numerical check

```python
# Result under test: with a 35 eV silicon displacement threshold, an electron
# needs about 336 keV to displace Si in SiC directly, but only about 192 keV
# if it strikes C and the C atom then strikes Si head-on.
# Symbols: E electron kinetic energy, T atomic recoil energy, M atomic rest
# energy, share = fraction of C energy passed to Si in a head-on collision.
# Energies are in eV inside the program unless a name says otherwise.
from itertools import product
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

electron_rest = const.m_e * const.c**2 / const.e
mass_unit = const.atomic_mass * const.c**2 / const.e
mass_c_u, mass_si_u = 12.0, 27.9769265      # carbon-12 and silicon-28
M_C, M_SI = mass_c_u * mass_unit, mass_si_u * mass_unit
T_SI = 35.0                                  # assumed Si threshold


# ---------- derived formulas ----------
def electron_threshold(T, M):
    return -electron_rest + np.sqrt(electron_rest**2 + M * T / 2)


def max_recoil(E, M):
    return 2 * E * (E + 2 * electron_rest) / M


def head_on_share(m1, m2):
    return 4 * m1 * m2 / (m1 + m2)**2


share = head_on_share(M_C, M_SI)
T_C_needed = T_SI / share
E_direct = electron_threshold(T_SI, M_SI)
E_indirect = electron_threshold(T_C_needed, M_C)
ratio = ((M_C + M_SI) / (2 * M_SI))**2
loss_limit = T_SI * (M_SI / M_C - 1 / share)
angle_limit = np.degrees(np.arccos((M_C + M_SI) / (2 * M_SI)))


# ---------- independent electron-atom kinematics by Lorentz boosts ----------
scatter_angles = np.linspace(0, np.pi, 721)


def boosted_recoil(E, M):
    """Recoil energies and recoil directions for all scattering angles."""
    momentum = np.sqrt(E * (E + 2 * electron_rest))
    total = E + electron_rest + M
    beta = momentum / total
    gamma = 1 / np.sqrt(1 - beta**2)
    p_cm = gamma * beta * M
    p_along = gamma * (-p_cm * np.cos(scatter_angles) + beta * gamma * M)
    p_across = p_cm * np.sin(scatter_angles)
    p2 = p_along**2 + p_across**2
    return p2 / (np.sqrt(p2 + M**2) + M), np.arctan2(p_across, p_along)


def exact_threshold(T, M):
    return brentq(lambda E: boosted_recoil(E, M)[0].max() - T, 1e3, 5e6)


exact_direct = exact_threshold(T_SI, M_SI)
exact_indirect = exact_threshold(T_C_needed, M_C)
assert abs(exact_direct - E_direct) < 50     # recoil correction is tens of eV
assert abs(exact_indirect - E_indirect) < 50
assert abs(exact_direct / 1e3 - 336) < 1
assert abs(exact_indirect / 1e3 - 192) < 1

# Recoil along a direction delta from the beam carries T_max*cos(delta)^2.
recoils, directions = boosted_recoil(E_direct, M_C)
moving = recoils > 1e-3
assert np.allclose(recoils[moving],
                   recoils.max() * np.cos(directions[moving])**2, atol=1e-4)
order = np.argsort(directions[moving])
recoil_at_limit = np.interp(np.radians(angle_limit),
                            directions[moving][order], recoils[moving][order])
assert abs(recoil_at_limit - T_C_needed) < 0.02


# ---------- independent atom-atom transfer from integrated motion ----------
# Units here: angstrom, femtosecond, eV; inertia in eV fs^2/angstrom^2.
inertia_unit = const.atomic_mass / const.e * 1e10
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
bohr = const.physical_constants['Bohr radius'][0] * 1e10
screen = 0.8854 * bohr / (6**0.23 + 14**0.23)
weights = np.array([0.18175, 0.50986, 0.28022, 0.02817])
rates = np.array([3.19980, 0.94229, 0.40290, 0.20162]) / screen


def zbl_energy(r):
    return 84 * coulomb / r * np.sum(weights * np.exp(-rates * r))


def zbl_force(r):
    terms = weights * np.exp(-rates * r)
    return 84 * coulomb * (np.sum(terms) / r**2 + np.sum(rates * terms) / r)


def exponential_force(r):
    return 1000 / 0.3 * np.exp(-r / 0.3)


def trajectory_share(m1_u, m2_u, T, force):
    m1, m2 = m1_u * inertia_unit, m2_u * inertia_unit
    speed = np.sqrt(2 * T / m1)

    def motion(t, y):
        f = force(y[1] - y[0])
        return [y[2], y[3], -f / m1, f / m2]
    run = solve_ivp(motion, (0, 25 / speed), [0, 10, speed, 0],
                    method='DOP853', rtol=1e-9, atol=1e-10,
                    max_step=0.05 / speed)
    assert run.success
    return 0.5 * m2 * run.y[3, -1]**2 / T, np.min(run.y[1] - run.y[0])


share_zbl, closest_run = trajectory_share(mass_c_u, mass_si_u,
                                          T_C_needed, zbl_force)
share_exp, _ = trajectory_share(mass_c_u, mass_si_u,
                                T_C_needed, exponential_force)
assert abs(share_zbl - share) < 1e-5
assert abs(share_exp - share) < 1e-5
relative_energy = T_C_needed * M_SI / (M_C + M_SI)
closest = brentq(lambda r: zbl_energy(r) - relative_energy, 0.1, 5)
assert abs(closest - closest_run) < 0.01

# The full two-collision road, using no derived formula on the numerical side.
numeric_indirect = exact_threshold(T_SI / share_zbl, M_C)
assert abs(numeric_indirect - E_indirect) < 50


def energy_product(E):
    return E * (E + 2 * electron_rest)


numeric_ratio = energy_product(numeric_indirect) / energy_product(exact_direct)
assert abs(numeric_ratio - ratio) < 2e-4

# A fictitious intermediary heavier than Si must raise the threshold.
heavy_u = 60.0
heavy_share, _ = trajectory_share(heavy_u, mass_si_u, 45.0, exponential_force)
E_heavy = exact_threshold(T_SI / heavy_share, heavy_u * mass_unit)
assert E_heavy > exact_direct

# No chain of up to six atoms ending on Si beats electron -> C -> Si.
masses = {'C': M_C, 'Si': M_SI}
chain_thresholds = {}
for length in range(1, 7):
    for start in product(masses, repeat=length - 1):
        chain = start + ('Si',)
        passed = 1.0
        for first, second in zip(chain[:-1], chain[1:]):
            passed *= head_on_share(masses[first], masses[second])
        chain_thresholds[chain] = electron_threshold(T_SI / passed,
                                                     masses[chain[0]])
best_chain_energy = min(chain_thresholds.values())
assert abs(best_chain_energy - chain_thresholds[('C', 'Si')]) < 1e-3

# Carbon energy loss at which the two channels cost the same.
numeric_loss = brentq(lambda loss: exact_threshold(
    T_SI / share_zbl + loss, M_C) - exact_direct, 0, 100)
assert abs(numeric_loss - loss_limit) < 0.02

# ---------- thermal motion, rough vibrational quantum ----------
quantum, temperature = 0.1, 300.0
kT = const.k * temperature / const.e
thermal = quantum / 2 / np.tanh(quantum / (2 * kT))
levels = (np.arange(200) + 0.5) * quantum
populations = np.exp(-(levels - levels[0]) / kT)
assert abs(np.sum(levels * populations) / populations.sum() - thermal) < 1e-10
T_warm = (np.sqrt(T_SI) - np.sqrt(thermal / 2))**2
warm_direct = electron_threshold(T_warm, M_SI)
warm_indirect = electron_threshold(T_warm / share, M_C)

rng = np.random.default_rng(7)
samples = 400000
v_c = rng.normal(0, np.sqrt(thermal / M_C), samples)
v_si = rng.normal(0, np.sqrt(thermal / M_SI), samples)
kick_si = np.sqrt(2 * boosted_recoil(warm_direct, M_SI)[0].max() / M_SI)
kick_c = np.sqrt(2 * boosted_recoil(warm_indirect, M_C)[0].max() / M_C)
final_direct = v_si + kick_si
# Head-on collision: centre-of-mass velocity kept, relative velocity reversed.
incoming = v_c + kick_c
centre = (M_C * incoming + M_SI * v_si) / (M_C + M_SI)
final_indirect = 2 * centre - v_si
one_sigma_tail = 0.5 * (1 - 0.682689492)
for final in (final_direct, final_indirect):
    assert abs(final.std() / np.sqrt(thermal / M_SI) - 1) < 0.01
    fraction = np.mean(0.5 * M_SI * final**2 > T_SI)
    assert abs(fraction - one_sigma_tail) < 0.004

# ---------- flight time against lattice period ----------
bond_nm = 0.189                              # rough C-Si distance
carbon_speed = np.sqrt(2 * T_C_needed / M_C) * const.c
flight_fs = bond_nm * 1e-9 / carbon_speed * 1e15
period_fs = const.h / (quantum * const.e) * 1e15

# ---------- printed numbers ----------
print(f"electron rest energy: {electron_rest/1e3:.3f} keV")
print(f"C-12 mass: {mass_c_u:.4f} u; rest energy {M_C/1e6:.1f} MeV")
print(f"Si-28 mass: {mass_si_u:.4f} u; rest energy {M_SI/1e6:.1f} MeV")
print(f"assumed Si displacement threshold: {T_SI:.1f} eV")
print(f"direct electron threshold: {E_direct/1e3:.1f} keV")
print(f"head-on C-to-Si energy share: {share:.4f}")
print(f"share from trajectory, ZBL potential: {share_zbl:.4f}")
print(f"share from trajectory, exponential: {share_exp:.4f}")
print(f"C recoil energy needed: {T_C_needed:.2f} eV")
print(f"indirect electron threshold: {E_indirect/1e3:.1f} keV")
print(f"threshold lowering: {(E_direct-E_indirect)/1e3:.1f} keV")
print(f"exact-kinematics direct threshold: {exact_direct/1e3:.2f} keV")
print(f"exact-kinematics indirect: {exact_indirect/1e3:.2f} keV")
print(f"ratio of E(E+2mc^2), indirect/direct: {ratio:.4f}")
print(f"same ratio from numerical thresholds: {numeric_ratio:.4f}")
print(f"threshold via fictitious {heavy_u:.0f} u atom: "
      f"{E_heavy/1e3:.1f} keV")
print(f"best chain of up to 6 atoms: {best_chain_energy/1e3:.1f} keV")
mean_c, mean_si = 12.011 * mass_unit, 28.085 * mass_unit
mean_need = T_SI / head_on_share(mean_c, mean_si)
print(f"natural mean masses, direct: "
      f"{electron_threshold(T_SI, mean_si)/1e3:.1f} keV")
print(f"natural mean masses, indirect: "
      f"{electron_threshold(mean_need, mean_c)/1e3:.1f} keV")
for beam_kev in (200, 300):
    E = beam_kev * 1e3
    t_si, t_c = max_recoil(E, M_SI), max_recoil(E, M_C)
    assert abs(t_si - boosted_recoil(E, M_SI)[0].max()) < 0.02
    assert abs(t_c - boosted_recoil(E, M_C)[0].max()) < 0.02
    assert t_si < T_SI < share * t_c
    cone = np.degrees(np.arccos(np.sqrt(T_C_needed / t_c)))
    print(f"{beam_kev} keV beam: max direct Si recoil {t_si:.2f} eV")
    print(f"{beam_kev} keV beam: max C recoil {t_c:.2f} eV")
    print(f"{beam_kev} keV beam: max Si recoil via C {share*t_c:.2f} eV")
    print(f"{beam_kev} keV beam: C loss tolerated "
          f"{t_c-T_C_needed:.2f} eV")
    print(f"{beam_kev} keV beam: misalignment allowed, head-on: {cone:.1f} deg")
for loss in (5, 10, 20):
    shifted = electron_threshold(T_C_needed + loss, M_C)
    print(f"indirect threshold, C loses {loss} eV: {shifted/1e3:.1f} keV")
print(f"C loss that removes the advantage: {loss_limit:.2f} eV")
print(f"misalignment that removes it, head-on hits only: {angle_limit:.1f} deg")
for trial in (30.0, 40.0):
    print(f"Si threshold {trial:.0f} eV: direct "
          f"{electron_threshold(trial, M_SI)/1e3:.1f} keV, indirect "
          f"{electron_threshold(trial/share, M_C)/1e3:.1f} keV")
print(f"rough vibrational quantum: {quantum:.2f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy M<v^2>: {thermal:.4f} eV")
print(f"required mean Si energy, one-sigma help: {T_warm:.2f} eV")
print(f"direct threshold, one-sigma help: {warm_direct/1e3:.1f} keV")
print(f"indirect threshold, one-sigma help: {warm_indirect/1e3:.1f} keV")
print(f"rough C-Si bond length: {bond_nm:.3f} nm")
print(f"closest C-Si approach, ZBL: {closest/10:.3f} nm")
print(f"C flight time over one bond: {flight_fs:.1f} fs")
print(f"lattice vibration period: {period_fs:.1f} fs")
carbon_rough = 20.0
print(f"rough C displacement threshold: {carbon_rough:.0f} eV")
print(f"electron threshold for C displacement: "
      f"{electron_threshold(carbon_rough, M_C)/1e3:.1f} keV")
print("checks complete")
```

It prints:

```
electron rest energy: 510.999 keV
C-12 mass: 12.0000 u; rest energy 11177.9 MeV
Si-28 mass: 27.9769 u; rest energy 26060.3 MeV
assumed Si displacement threshold: 35.0 eV
direct electron threshold: 335.9 keV
head-on C-to-Si energy share: 0.8403
share from trajectory, ZBL potential: 0.8403
share from trajectory, exponential: 0.8403
C recoil energy needed: 41.65 eV
indirect electron threshold: 191.8 keV
threshold lowering: 144.1 keV
exact-kinematics direct threshold: 335.88 keV
exact-kinematics indirect: 191.81 keV
ratio of E(E+2mc^2), indirect/direct: 0.5105
same ratio from numerical thresholds: 0.5105
threshold via fictitious 60 u atom: 667.4 keV
best chain of up to 6 atoms: 191.8 keV
natural mean masses, direct: 336.9 keV
natural mean masses, indirect: 192.1 keV
200 keV beam: max direct Si recoil 18.76 eV
200 keV beam: max C recoil 43.73 eV
200 keV beam: max Si recoil via C 36.74 eV
200 keV beam: C loss tolerated 2.08 eV
200 keV beam: misalignment allowed, head-on: 12.6 deg
300 keV beam: max direct Si recoil 30.44 eV
300 keV beam: max C recoil 70.96 eV
300 keV beam: max Si recoil via C 59.63 eV
300 keV beam: C loss tolerated 29.31 eV
300 keV beam: misalignment allowed, head-on: 40.0 deg
indirect threshold, C loses 5 eV: 211.4 keV
indirect threshold, C loses 10 eV: 230.5 keV
indirect threshold, C loses 20 eV: 267.3 keV
C loss that removes the advantage: 39.95 eV
misalignment that removes it, head-on hits only: 44.4 deg
Si threshold 30 eV: direct 296.5 keV, indirect 167.7 keV
Si threshold 40 eV: direct 373.5 keV, indirect 215.1 keV
rough vibrational quantum: 0.10 eV
temperature: 300 K
thermal energy M<v^2>: 0.0521 eV
required mean Si energy, one-sigma help: 33.12 eV
direct threshold, one-sigma help: 321.2 keV
indirect threshold, one-sigma help: 182.8 keV
rough C-Si bond length: 0.189 nm
closest C-Si approach, ZBL: 0.099 nm
C flight time over one bond: 7.3 fs
lattice vibration period: 41.4 fs
rough C displacement threshold: 20 eV
electron threshold for C displacement: 99.7 keV
checks complete
```
